# Merging of the Outer Resonance Lines of a Spin-3/2 Silicon Vacancy, part 2

A silicon vacancy in silicon carbide has spin $S=\tfrac32$. A field $B$ along $\mathbf n$ lies in the $xz$ plane at angle $\theta$ from the $c$ axis ($z$). With $\hbar=1$ and $\omega=g\mu_BB>0$,

$$H=H_0+V,\qquad H_0=\omega S_n,\qquad V=D\left(S_z^2-\tfrac54\right). \tag{1}$$

Write $q=S_z^2-\tfrac54$, $c=\cos\theta$, $s=\sin\theta$, $f=3c^2-1$. Then $S_n=sS_x+cS_z$, $S_p=cS_x-sS_z$ and $S_\pm=S_p\pm iS_y$. The states $|m\rangle$ are eigenstates of $S_n$, with

$$S_\pm|m\rangle=\sqrt{\tfrac{15}{4}-m(m\pm1)}\;|m\pm1\rangle, \tag{7}$$

$$\langle m|S_z^2-\tfrac54|m\rangle=\tfrac12(3\cos^2\theta-1)\left(m^2-\tfrac54\right). \tag{5}$$

For $|D|\ll\omega$, replace $V$ by $\lambda V$, setting $\lambda=1$ at the end. The state is $|m\rangle+\lambda|m^{(1)}\rangle+\dots$ and its energy $m\omega+\lambda E_m^{(1)}+\dots$.

The strong-field selection rule is $\Delta m=\pm1$. The outer lines are $\nu_+=E_{3/2}-E_{1/2}$ and $\nu_-=E_{-1/2}-E_{-3/2}$; the central line is $\nu_0=E_{1/2}-E_{-1/2}$. To first order,

$$\nu_+=\omega+Df(\theta),\qquad \nu_0=\omega,\qquad \nu_-=\omega-Df(\theta). \tag{2}$$

All three meet at $\theta_0=\arccos(1/\sqrt3)=54.7356^\circ$. For a small angular error $\delta$ from $\theta_0$, in radians,

$$|\nu_+-\nu_-|\simeq4\sqrt2\,|D\delta|. \tag{9}$$

The example has $D=0.15$ µeV, $g=2.00$, $B=0.30$ T and $\omega=34.73$ µeV. Its outer separation is $0.60$ µeV at $\theta=0^\circ$, and (9) gives $0.0148$ µeV for one degree.

Do the lines still coincide beyond first order, and where does the outer pair merge? Theorem 2, proved next, states that to second order in $D$ the outer lines shift by

$$\delta\nu_+=\delta\nu_-=\frac{6D^2}{\omega}c^2s^2, \tag{10}$$

and the central line by

$$\delta\nu_0=\frac{D^2}{\omega}\left(-6c^2s^2+\tfrac34s^4\right). \tag{11}$$

**Proof.** The second-order energy comes from the expansion used for the first-order one. Taking the scalar product of the first-order equation,

$$H_0|m^{(1)}\rangle+V|m\rangle=m\omega|m^{(1)}\rangle+E_m^{(1)}|m\rangle,$$

with another state $\langle k|$ gives

$$\langle k|m^{(1)}\rangle=\frac{\langle k|V|m\rangle}{(m-k)\omega}.$$

The component of $|m^{(1)}\rangle$ along $|m\rangle$ may be set to zero, since it changes only the norm and phase of the state. The terms of order $\lambda^2$ in the Schrödinger equation, multiplied by $\langle m|$, then leave $E_m^{(2)}=\langle m|V|m^{(1)}\rangle$. Therefore

$$E_m^{(2)}=\sum_{k\ne m}\frac{|\langle k|V|m\rangle|^2}{(m-k)\omega}. \tag{12}$$

A level is pushed up by levels below it and down by levels above it.

The off-diagonal elements follow from

$$S_z^2=c^2S_n^2+s^2S_p^2-cs(S_nS_p+S_pS_n).$$

The last term connects neighbouring states. Since $S_n$ gives $m+1$ on the left and $m$ on the right,

$$\langle m+1|S_nS_p+S_pS_n|m\rangle=\frac{2m+1}{2}\sqrt{\tfrac{15}{4}-m(m+1)} .$$

For $m=\tfrac12,-\tfrac12,-\tfrac32$ this equals $\sqrt3,0,-\sqrt3$. The squared element of $V$ is thus $3D^2c^2s^2$ for each outer pair and zero for the central pair.

The term $s^2S_p^2$ contains $s^2S_+^2/4$, which connects states two units apart. For both such pairs the two raising steps have factors $2$ and $\sqrt3$. The element of $V$ is $D(s^2/4)(2\sqrt3)=\tfrac{\sqrt3}{2}Ds^2$, and its square is $\tfrac34D^2s^4$. The distance between these levels is $2\omega$.

Insert the squares into (12), with the sign of each denominator:

$$\begin{aligned}
E_{3/2}^{(2)}&=\frac{D^2}{\omega}\left(3c^2s^2+\tfrac38s^4\right),&
E_{1/2}^{(2)}&=\frac{D^2}{\omega}\left(-3c^2s^2+\tfrac38s^4\right),\\
E_{-1/2}^{(2)}&=\frac{D^2}{\omega}\left(3c^2s^2-\tfrac38s^4\right),&
E_{-3/2}^{(2)}&=\frac{D^2}{\omega}\left(-3c^2s^2-\tfrac38s^4\right).
\end{aligned}$$

In each outer difference the terms in $s^4$ cancel and those in $c^2s^2$ add, giving (10). The difference $E_{1/2}^{(2)}-E_{-1/2}^{(2)}$ gives (11). $\square$

At $\theta_0$, $c^2=\tfrac13$ and $s^2=\tfrac23$, so $c^2s^2=\tfrac29$ and $s^4=\tfrac49$. The outer pair moves up by $\tfrac43D^2/\omega$. The central line moves by $(-\tfrac43+\tfrac13)D^2/\omega=-D^2/\omega$. The gap between them is

$$\nu_\pm-\nu_0=\frac{7D^2}{3\omega}. \tag{13}$$

The meeting of all three lines is therefore a first-order result, whereas the outer pair remains together in second order.

In the example $D^2/\omega=0.0225/34.73=0.000648$ µeV, and (13) gives 0.00151 µeV, or 0.37 MHz. This is about 0.25% of the outer separation at $\theta=0^\circ$. It is inversely proportional to the field when $D$ and $\theta$ are fixed.

The following displacements from $\omega$, in µeV, were obtained by numerical diagonalization of the full $4\times4$ matrix. The last column is the first-order value $Df$ for $\nu_+$.

| $\theta$ | $\nu_--\omega$ | $\nu_0-\omega$ | $\nu_+-\omega$ | $Df$ |
|---:|---:|---:|---:|---:|
| 0° | −0.3000 | 0.0000 | 0.3000 | 0.3000 |
| 30° | −0.1868 | −0.0007 | 0.1882 | 0.1875 |
| 54.74° | 0.0009 | −0.0006 | 0.0009 | 0.0000 |
| 70° | 0.0978 | 0.0000 | −0.0970 | −0.0974 |
| 90° | 0.1500 | 0.0005 | −0.1500 | −0.1500 |

At $30^\circ$, (10) gives a common upward shift of $6\times\tfrac{3}{16}\times0.000648=0.0007$ µeV. This accounts for the unequal distances of the outer lines from $\omega$.

### Theorem 3: the outer pair merges at the same angle at every field

Let $\omega>0$ and $D\ne0$, without any restriction on $D/\omega$. Order the eigenvalues of $H$ as $E_1\le E_2\le E_3\le E_4$. The upper gap $E_4-E_3$ equals the lower gap $E_2-E_1$ if and only if $3\cos^2\theta=1$.

**Proof.** The trace of $S_n$ is zero. In the basis of $S_z$, the diagonal elements of $q$ are $1,-1,-1,1$, so its trace is zero too. The four energies therefore add up to zero. Put

$$\sigma=E_1+E_4=-(E_2+E_3).$$

The difference between the two gaps is

$$\Delta=(E_4-E_3)-(E_2-E_1)=2\sigma. \tag{14}$$

The sign of $\sigma$ can be found from $\operatorname{Tr}H^3$, the sum of the cubes of the energies. Use $a^3+b^3=(a+b)^3-3ab(a+b)$ for the outer levels and again for the inner levels. The two cubes of $\sigma$ cancel, leaving

$$\operatorname{Tr}H^3=3\sigma(E_2E_3-E_1E_4).$$

Now use $4ab=(a+b)^2-(a-b)^2$ for each product. The terms in $\sigma^2$ cancel, and

$$\operatorname{Tr}H^3=\tfrac34\sigma K,\qquad K=(E_4-E_1)^2-(E_3-E_2)^2. \tag{15}$$

The ordering of the levels ensures $K\ge0$. If $K=0$, then $E_1=E_2$ and $E_3=E_4$. The zero sum of the energies then requires $E_1=-E_4$, hence $\sigma=0$. In every case, therefore, $\operatorname{Tr}H^3=0$ if and only if $\sigma=0$.

The same trace can be calculated from the operators. A trace is unchanged by cyclic permutation of its factors, so

$$\operatorname{Tr}H^3=\omega^3\operatorname{Tr}S_n^3+3\omega^2D\operatorname{Tr}(S_n^2q)+3\omega D^2\operatorname{Tr}(S_nq^2)+D^3\operatorname{Tr}q^3 .$$

The first trace vanishes because the eigenvalues of $S_n$ occur in pairs $\pm m$. The eigenvalues of $q$ are $\pm1$, so $q^2=1$. The third trace is therefore $\operatorname{Tr}S_n=0$, and the fourth is $\operatorname{Tr}q=0$. One term is left.

To evaluate it, write

$$S_n^2=c^2S_z^2+s^2S_x^2+cs(S_xS_z+S_zS_x)$$

and use the basis of $S_z$, where $q$ is diagonal. The mixed term has no diagonal elements and does not contribute. For the other two,

$$\operatorname{Tr}(S_z^2q)=2\cdot\tfrac94-2\cdot\tfrac14=4 .$$

The diagonal elements of $S_x^2$ are $\tfrac12(\tfrac{15}{4}-S_z^2)$, which equals $\tfrac34$ for $S_z=\pm\tfrac32$ and $\tfrac74$ for $S_z=\pm\tfrac12$. Hence

$$\operatorname{Tr}(S_x^2q)=2\cdot\tfrac34-2\cdot\tfrac74=-2 .$$

Altogether $\operatorname{Tr}(S_n^2q)=4c^2-2s^2=6c^2-2=2f$, and

$$\operatorname{Tr}H^3=6\omega^2D(3\cos^2\theta-1). \tag{16}$$

Since $\omega^2D\ne0$, the trace and $\sigma$ vanish together when $3\cos^2\theta=1$, and at no other value of $\cos^2\theta$. $\square$

When $K>0$, equations (14) to (16) combine to

$$\Delta=\frac{16\omega^2D(3\cos^2\theta-1)}{K}.$$

In a strong field $E_4-E_1\simeq3\omega$ and $E_3-E_2\simeq\omega$, so $K\simeq8\omega^2$ and $\Delta\simeq2Df$. This is the first-order separation, recovered without perturbation theory. Higher orders can alter the separation at other angles, but they do not move its zero.

A bracketed root search between $10^\circ$ and $80^\circ$, using numerically diagonalized levels, gives $54.7356^\circ$ for $\omega/D=0.3$, 1, 3 and 200. In weak fields the theorem concerns the level gaps; the strong-field selection rule and the labels $m$ are then no longer a reliable guide to which transitions are intense.

The theorem also applies to a field sweep. At $\theta_0$ the two outer resonance energies are the same function of $B$, so a fixed microwave energy meets both at the same field.

### Why the spin matters

The property $q^2=1$ belongs to spin $\tfrac32$. For spin 1 with the same kind of Hamiltonian,

$$H=\omega S_n+D\left(S_z^2-\tfrac23\right),$$

there are two neighbouring gaps. They are equal when the middle level is at zero, because the three energies add up to zero. For three numbers with zero sum, the sum of cubes is three times their product. The condition is again $\operatorname{Tr}H^3=0$.

The zero-field operator now has diagonal elements $\tfrac13,-\tfrac23,\tfrac13$, and the trace of its cube is $\tfrac1{27}-\tfrac8{27}+\tfrac1{27}=-\tfrac29$. Its trace with $S_z^2$ is $\tfrac23$. The diagonal elements of $S_x^2$ are $\tfrac12,1,\tfrac12$, so its trace with $S_x^2$ is $\tfrac16-\tfrac23+\tfrac16=-\tfrac13$. The trace containing one factor $S_n$ vanishes, since opposite values of $S_z$ cancel. Thus

$$\operatorname{Tr}H^3=\omega^2D(3\cos^2\theta-1)-\tfrac29D^3,$$

and merging requires

$$3\cos^2\theta-1=\frac{2D^2}{9\omega^2}.$$

For $\omega=2D$ the angle is $53.62^\circ$. It approaches $\theta_0$ as the field grows. First-order theory gives the same angle for both spins, but for spin 1 that angle has a field-dependent correction.

### Effects left out of the Hamiltonian

**Misalignment.** Numerical diagonalization at one degree beyond $\theta_0$ gives an outer splitting of 0.0147 µeV. This is about ten times the gap (13) between the outer pair and the central line. From the linear law $4\sqrt2\,|D\delta|$, the two are equal at $\delta=0.00151/(5.657\times0.15)=0.00178$ rad, or $0.10^\circ$. For these parameters, the angle must therefore be set to better than about a tenth of a degree if the outer splitting is to stay below the second-order gap. Resolving the gap also needs sufficiently narrow lines.

**Loss of axial symmetry.** Strain can add a term $E(S_x^2-S_y^2)$. The mean-value formula for $S_z^2$ holds for any crystal axis if $\cos\theta$ is replaced by the component of $\mathbf n$ along that axis. For a field in the $xz$ plane, the components along $x$ and $y$ are $s$ and zero, so

$$\langle m|S_x^2-S_y^2|m\rangle=\tfrac32s^2\left(m^2-\tfrac54\right).$$

The first-order merging condition becomes $D(3c^2-1)+3Es^2=0$. Substituting $s^2=1-c^2$ and collecting the terms in $c^2$ gives

$$\cos^2\theta=\frac{1-3E/D}{3(1-E/D)}. \tag{17}$$

For an assumed $E/D=0.01$ this is $0.97/2.97=0.3266$, and the angle is $55.15^\circ$. A one-percent rhombic term thus moves the merging by $0.41^\circ$ in this plane.

**Nuclear spins.** Silicon-29 has nuclear spin $\tfrac12$. Let one such neighbour have an isotropic coupling $A\,\mathbf S\cdot\mathbf I$, with a rough value $A=0.035$ µeV. In a strong field its first-order energy is $Am\,m_I$, where $m_I=\pm\tfrac12$. A transition with $\Delta m=1$ and unchanged $m_I$ is displaced by $Am_I=\pm0.0175$ µeV, the same for all three lines. The nuclear Zeeman energy cancels in such a transition. Each line acquires satellites 0.035 µeV apart, but to this order the outer lines with the same $m_I$ still merge.

The remaining splitting comes from simultaneous electron and nuclear flips. For $m_I=+\tfrac12$, the coupling to the state with $m+1$ and $m_I=-\tfrac12$ lowers the level by $(A^2/4\omega)[\tfrac{15}{4}-m(m+1)]$. The brackets are $0,3,4,3$ for $m=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$. The shifts of $\nu_+$ and $\nu_-$ are therefore $+\tfrac34A^2/\omega$ and $-\tfrac14A^2/\omega$, which differ by $A^2/\omega=3.5\times10^{-5}$ µeV. This is about 0.1% of the satellite separation.

With 12 silicon sites in the nearest silicon shell and a rough silicon-29 abundance of 4.7%, the chance of at least one such neighbour is $1-0.953^{12}=44\%$. Satellites cannot be ignored in material of natural composition. The small remaining splitting found above relies on a weak, isotropic coupling. The four nearest neighbours of the vacancy are carbon atoms, and a carbon-13 nucleus there, present in about 4% of centres, couples strongly and anisotropically. For rough values of 80 MHz along and 35 MHz across the $c$ axis on the axial site, the outer lines with the same $m_I$ are split by about 0.003 µeV at $\theta_0$, twice the gap (13).

**Temperature.** At 300 K the thermal energy is $kT=25\,852$ µeV, far above $\omega$. The populations are then approximately $\tfrac14(1-m\omega/kT)$. Since the mean of $m^2$ over the four levels is $\tfrac54$, the polarization relative to a fully polarized spin is

$$\frac{5}{4}\,\frac{\omega}{kT}\,\frac{2}{3}=\frac{5\omega}{6kT}=1.1\times10^{-3}.$$

At fixed $D$ and $g$, temperature does not move the lines in this model, but it leaves a small population difference to produce a signal.

### The example beside a real centre

The parameters are meant to resemble the centre called V2 in 4H silicon carbide, whose zero-field splitting is roughly 70 MHz and whose $g$ factor is close to 2.00. The chosen $2D=0.30$ µeV is in that range. One assumption that needs care in practice is that $\theta$ is measured from the $c$ axis. Wafers of 4H silicon carbide are often cut about $4^\circ$ off that axis. If the surface normal is mistaken for the $c$ axis and the tilt lies in the plane of rotation, (9) predicts an outer splitting of about $4\times0.0148=0.06$ µeV at the supposed merging angle. That is one tenth of the separation at $\theta=0^\circ$, and much larger than the second-order gap. The merging direction should therefore be set relative to the crystal axis.

The small gap (13) is a prediction of the Hamiltonian (1), and some terms left out of (1) change it far more than they change the merging angle. A real spin-$\tfrac32$ centre can also have Zeeman terms cubic in the spin, which are left out here. For example, an added term $\kappa\omega\cos\theta\,(S_z^3-\tfrac{41}{20}S_z)$ with $\kappa=10^{-4}$ would change the gap from $+0.0015$ to $-0.0008$ µeV, but would move the merging angle by only about $0.001^\circ$. This $\kappa$ is an assumed value, and the shift of the angle grows nearly in proportion to it, to $0.12^\circ$ at $\kappa=10^{-2}$. The real site has only threefold symmetry about the $c$ axis, which also allows terms such as $\tfrac14\kappa\omega\cos\theta\,[(S_x+iS_y)^3+(S_x-iS_y)^3]$. With $\kappa=10^{-4}$ this term makes the gap $+0.0056$ or $-0.0026$ µeV for two field azimuths $60^\circ$ apart, and leaves the angle unchanged to the digits shown. An anisotropic $g$ acts the other way: $g_\perp/g_\parallel-1=10^{-3}$ lowers the merging angle by $0.027^\circ$ and leaves the gap at $0.0015$ µeV. When axial symmetry and an isotropic $g$ factor are good approximations, the coincidence of the outer lines can itself be used to find the cone at $54.7^\circ$ from that axis.
